# The Lifshitz tail of a three-dimensional tight-binding binary alloy: test program

```python
"""Lifshitz tail of a three-dimensional tight-binding binary alloy.

Result under test: ln N(eps) lies between two negative multiples of
(t/eps)**(3/2) as eps -> 0.  N is the number of states per site below eps,
eps the energy above the pure-A edge, t the hopping, p the A fraction,
q = 1-p the B fraction, W the extra site energy of B.  Lengths are in sites
and t = 1 in the tests; the worked example uses eV and nm.
"""
import itertools
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh
from scipy.special import rel_entr
from scipy.stats import binom

rng = np.random.default_rng(12345)


def kinetic(n, boundary):
    """Kinetic matrix of an n*n*n cube, hopping 1."""
    one = 2*np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
    if boundary == "free":
        one[0, 0] = one[-1, -1] = 1
    if boundary == "periodic":
        one[0, -1] = one[-1, 0] = -1
    a, i = sp.csr_matrix(one), sp.identity(n)
    return (sp.kron(sp.kron(a, i), i) + sp.kron(sp.kron(i, a), i)
            + sp.kron(sp.kron(i, i), a)).tocsr()


def levels(kin, potential):
    return np.linalg.eigvalsh(kin.toarray() + np.diag(np.ravel(potential)))


def lowest(matrix):
    start = np.ones(matrix.shape[0])
    return eigsh(matrix, k=1, which="SA", v0=start, ncv=40, tol=1e-8,
                 return_eigenvectors=False)[0]


def relative_entropy(c, p):
    return rel_entr(c, p) + rel_entr(1 - c, 1 - p)


# --- levels of clean cubes and gap of free cubes
wall_level = levels(kinetic(4, "wall"), np.zeros(64))[0]
free_gap = levels(kinetic(5, "free"), np.zeros(125))[1]
assert abs(wall_level - 6*(1 - np.cos(np.pi/5))) < 1e-10
assert abs(free_gap - 2*(1 - np.cos(np.pi/5))) < 1e-10

# --- each clean cube in a large crystal supplies one low state
cells = list(itertools.product(range(2), repeat=3))
torus10 = kinetic(10, "periodic")
for clean in (3, 6):
    pot = np.full((10, 10, 10), 20.0)
    for c in rng.choice(8, clean, replace=False):
        x, y, z = 5*np.array(cells[c])
        pot[x:x+4, y:y+4, z:z+4] = 0
    found = np.sum(levels(torus10, pot) <= wall_level + 1e-9)
    assert found == clean

# --- cutting bonds can only raise the number of low states
torus8, free4 = kinetic(8, "periodic"), kinetic(4, "free")
pot = 3.0*(rng.random((8, 8, 8)) > 0.5)
whole = levels(torus8, pot)
parts = np.concatenate([levels(free4, pot[4*x:4*x+4, 4*y:4*y+4, 4*z:4*z+4])
                        for x, y, z in cells])
for energy in np.linspace(0.3, 10, 40):
    assert np.sum(whole <= energy) <= np.sum(parts <= energy)

# --- ground level of a free cube against its B fraction
free5 = kinetic(5, "free")
smallest_ratio = np.inf
for trial in range(120):
    number_b = int(rng.integers(1, 100))
    is_b = np.zeros(125)
    if trial % 2:
        is_b[:number_b] = 1                       # B sites packed together
    else:
        is_b[rng.choice(125, number_b, replace=False)] = 1
    for height in (free_gap/3, 5.0):
        ratio = levels(free5, height*is_b)[0] / (is_b.mean()*free_gap/6)
        smallest_ratio = min(smallest_ratio, ratio)
assert smallest_ratio >= 1

# --- probability of a B-poor cube against the exact binomial sum
for q_test in (0.3, 0.8):
    for n in (50, 200, 1000):
        log_prob = binom.logcdf(np.floor(n*q_test/2 + 1e-9), n, q_test)
        assert log_prob <= -n*relative_entropy(q_test/2, q_test)

# --- sampled tail of random chains, by counting negative pivots
chains, length, p_chain = 20000, 1000, 0.5
needed = np.array([7.6, 10.6, 13.6])              # half wavelength in sites
energies = 2*(1 - np.cos(np.pi/needed))[:, None]
pivot = np.full((3, chains), np.inf)
count = np.zeros(3)
for _ in range(length):
    onsite = 2 + 10.0*(rng.random(chains) >= p_chain)
    pivot = onsite - energies - 1/pivot
    count += np.sum(pivot < 0, axis=1)
chain_log = np.log(count/(chains*length))
chain_slopes = np.diff(chain_log)/np.diff(needed)
assert np.all(np.abs(chain_slopes - np.log(p_chain)) < 0.03)


# --- ball and ellipsoid with hard walls
def region_ground(size, hops):
    half = int(np.ceil(size*np.sqrt(max(hops)))) + 1
    grid = np.meshgrid(*[np.arange(-half, half+1)]*3, indexing="ij")
    inside = sum(g**2/h for g, h in zip(grid, hops)) < size**2
    n = int(inside.sum())
    index = np.full(inside.shape, -1)
    index[inside] = np.arange(n)
    matrix = 2*sum(hops)*sp.identity(n, format="csr")
    for axis, hop in enumerate(hops):
        moved = np.moveaxis(index, axis, 0)
        a, b = moved[:-1].ravel(), moved[1:].ravel()
        ok = (a >= 0) & (b >= 0)
        link = sp.csr_matrix((np.full(ok.sum(), hop), (a[ok], b[ok])), (n, n))
        matrix = matrix - link - link.T
    return n, lowest(matrix)


ball_constant = 4*np.pi**4/3
ball_data = [region_ground(r, (1., 1., 1.)) for r in (8, 16)]
ell_data = [region_ground(s, (1., 1., 0.6)) for s in (8, 16)]
ball_radii = [np.pi/np.sqrt(e) for _, e in ball_data]
ell_radii = [np.pi/np.sqrt(e) for _, e in ell_data]
ball_slope = (ball_radii[1] - ball_radii[0])/8
ell_slope = (ell_radii[1] - ell_radii[0])/8
ball_costs = [n*e**1.5/ball_constant for n, e in ball_data]
ell_cost = ell_data[1][0]*ell_data[1][1]**1.5/(ball_constant*np.sqrt(0.6))
assert abs(ball_slope - 1) < 0.03 and abs(ell_slope - 1) < 0.04
assert abs(ball_costs[1] - 1) < min(0.12, abs(ball_costs[0] - 1))
assert abs(ell_cost - 1) < 0.14                  # surface error of order 1/size

# --- alloy with short-range order, all 4096 states of a 2*2*3 block
sites = list(itertools.product(range(2), range(2), range(3)))
bonds = [(i, j) for i in range(12) for j in range(i)
         if sum(abs(a-b) for a, b in zip(sites[i], sites[j])) == 1]
spins = np.array(list(itertools.product((-1, 1), repeat=12)))   # +1 is A
bond_sum = sum(spins[:, i]*spins[:, j] for i, j in bonds)


def block_probability(coupling, field):
    weight = np.exp(coupling*bond_sum + field*spins.sum(axis=1))
    return weight/weight.sum()


order_rows = []
for coupling in (-0.1, 0.0, 0.1):
    def excess(field):
        prob = block_probability(coupling, field)
        return prob @ (1 + spins.mean(axis=1))/2 - 0.2
    field = brentq(excess, -4, 2)
    prob = block_probability(coupling, field)
    p_low, p_high = [1/(1 + np.exp(-2*(field + s*4*abs(coupling))))
                     for s in (-1, 1)]
    all_a = prob[np.all(spins == 1, axis=1)][0]
    assert p_low**12*(1-1e-8) <= all_a <= p_high**12*(1+1e-8)
    q_low = 1 - p_high
    few_b = prob[np.sum(spins == -1, axis=1) <= 6*q_low].sum()
    assert few_b <= np.exp(-12*relative_entropy(q_low/2, q_low))
    order_rows.append((coupling, p_low, p_high, np.log(all_a)/12))
assert order_rows[0][3] < order_rows[1][3] < order_rows[2][3]

# --- worked example: rough one-band parameters for holes in InGaN
p, spacing, mass, W = 0.2, 0.28, 1.5, 0.6        # -, nm, electron masses, eV
q = 1 - p
t = const.hbar**2/(2*mass*const.m_e*(spacing*1e-9)**2)/const.e
U = q*W
rate = relative_entropy(q/2, q)


def soft_radius(eps, height):
    return np.sqrt(t/eps)*(np.pi - np.arcsin(np.sqrt(eps/height)))


def well_energy(n, height):
    """Ground level of a ball of n sites in a medium of given height."""
    radius = (3*n/(4*np.pi))**(1/3)
    if radius*np.sqrt(height/t) <= np.pi/2:
        return height                             # no bound state
    return brentq(lambda e: soft_radius(e, height) - radius,
                  1e-9*height, height)


# finite wall checked by a radial grid, wall midway between two points
eps_test = 0.2
radius_test = soft_radius(eps_test, U)
step = radius_test/400.5
r = step*np.arange(1, 4001)
radial = eigh_tridiagonal(2*t/step**2 + U*(r > radius_test),
                          np.full(3999, -t/step**2), select="i",
                          select_range=(0, 0), eigvals_only=True)[0]
assert abs(radial/eps_test - 1) < 0.005

print(f"A fraction p = {p:.2f}, site spacing = {spacing:.2f} nm")
print(f"hole mass = {mass:.2f} m_e, W = {W:.2f} eV")
print(f"hopping t = {t:.4f} eV, mean potential qW = {U:.3f} eV")
print(f"|ln p| = {-np.log(p):.4f}, rate D = {rate:.4f}")
print(f"C1 cube = {3**1.5*np.pi**3*-np.log(p):.1f}")
print(f"C1 ball = {ball_constant*-np.log(p):.1f}")
print(f"C2 = {rate*np.pi**3*(q/12)**1.5:.4f}")
print("Proved bounds at finite energy:")
for eps in (0.001, 0.01):
    side = int(np.ceil(np.pi/np.arccos(1 - eps/(6*t)))) - 1
    lower = side**3*np.log(p) - 3*np.log(side + 1)
    free_side = int(np.floor(np.pi/np.arccos(1 - 6*eps/(q*t))))
    gap = 2*t*(1 - np.cos(np.pi/free_side))
    assert gap >= 12*eps/q and W >= gap/3
    upper = -free_side**3*rate
    assert lower < upper
    print(f" eps {1e3*eps:.0f} meV: clean side {side}, free side {free_side}")
    print(f"  {lower:.4g} <= ln N <= {upper:.4g}")
print("Ball estimates: eps meV, hard R nm, sites, ln N hard, ln N soft")
for eps in (0.01, 0.05, 0.1):
    hard = np.pi*np.sqrt(t/eps)
    n_hard = 4*np.pi/3*hard**3
    n_soft = 4*np.pi/3*soft_radius(eps, U)**3
    print(f" {1e3*eps:.0f}  {hard*spacing:.3f}  {n_hard:.0f}"
          f"  {n_hard*np.log(p):.0f}  {n_soft*np.log(p):.0f}")

# what one cubic centimetre can contain
site_density = 1e21/spacing**3
budget = np.log(site_density)
n_pure = budget/-np.log(p)
r_pure = (3*n_pure/(4*np.pi))**(1/3)
pure_level = well_energy(n_pure, U)
options = []
for c in np.linspace(0.3, 1, 71):
    n = budget/relative_entropy(c, p)
    options.append(((1-c)*W + well_energy(n, (c-p)*W), c, n))
best_level, best_c, best_n = min(options)
print(f"sites in 1 cm3 = {site_density:.3e}, ln = {budget:.2f}")
print(f"largest pure ball = {n_pure:.1f} sites, R = {r_pure*spacing:.3f} nm")
print(f"its hard-wall level = {np.pi**2*t/r_pure**2:.3f} eV")
print(f"its finite-wall level = {pure_level:.3f} eV")
print(f"best uniform ball: A fraction {best_c:.2f}, {best_n:.1f} sites")
print(f" its level = {best_level:.3f} eV")

# lattice ball in the mean medium and in true random surroundings
n_box = 17
kin = t*kinetic(n_box, "periodic")
xyz = np.meshgrid(*[np.arange(n_box) - n_box//2]*3, indexing="ij")
ball = sum(g**2 for g in xyz).ravel() <= 4
mean_level = lowest(kin + sp.diags(np.where(ball, 0.0, U)))
with_ball, without_ball = [], []
for _ in range(8):
    alloy = W*(rng.random(n_box**3) >= p)
    without_ball.append(lowest(kin + sp.diags(alloy)))
    with_ball.append(lowest(kin + sp.diags(np.where(ball, 0.0, alloy))))
continuum_level = well_energy(ball.sum(), U)
assert abs(mean_level - continuum_level) < 0.1*U
assert np.mean(with_ball) < mean_level and np.mean(without_ball) < U
print(f"lattice ball = {ball.sum()} sites, box = {n_box}^3, 8 samples")
print(f" continuum, mean medium: {continuum_level:.3f} eV")
print(f" lattice, mean medium: {mean_level:.3f} eV")
print(f" lattice, random medium: {np.mean(with_ball):.3f} eV"
      f" (spread {np.std(with_ball, ddof=1):.3f})")
print(f" random alloy, no ball: {np.mean(without_ball):.3f} eV"
      f" (spread {np.std(without_ball, ddof=1):.3f})")

# rough sizes of neglected effects; field and strain values are changes of
# potential, not of the level.  The masses are a mild example: a light in-plane
# hole mass, as in wurtzite nitrides, changes ln N far more and can nearly
# remove the bound level of the small ball.
temperature, field_mv_cm, misfit, deformation = 300.0, 1.0, 0.1, 1.0
mass_plane, mass_axis = 1.2, 2.0
thermal = const.k*temperature/const.e
field_drop = field_mv_cm*0.1*2*r_pure*spacing
strain_shift = 3*q*misfit*deformation
mass_factor = np.sqrt(mass**3/(mass_plane**2*mass_axis))
print(f"kT at {temperature:.0f} K = {thermal:.4f} eV")
print(f"{field_mv_cm:.0f} MV/cm potential drop in pure ball: {field_drop:.3f} eV")
print(f"misfit {misfit:.2f}, deformation potential {deformation:.1f} eV")
print(f" rigid-matrix potential shift in ball <= {strain_shift:.3f} eV")
print(f"masses {mass_plane:.1f},{mass_plane:.1f},{mass_axis:.1f} m_e:"
      f" ln N times {mass_factor:.3f}")
print("Order: coupling/kT, p_low, p_high, ln P(all A)/site")
for row in order_rows:
    print(f" {row[0]:+.1f}  {row[1]:.3f}  {row[2]:.3f}  {row[3]:.3f}")
print(f"chain slopes = {chain_slopes[0]:.3f}, {chain_slopes[1]:.3f};"
      f" ln p = {np.log(p_chain):.3f}")
print(f"ball cost/limit, R=8,16: {ball_costs[0]:.3f}, {ball_costs[1]:.3f}")
print(f"ellipsoid cost/limit = {ell_cost:.3f}")
print(f"smallest E0/(f gap/6) = {smallest_ratio:.3f}")
print("OK")
```

Printed output:

```
A fraction p = 0.20, site spacing = 0.28 nm
hole mass = 1.50 m_e, W = 0.60 eV
hopping t = 0.3240 eV, mean potential qW = 0.480 eV
|ln p| = 1.6094, rate D = 0.3819
C1 cube = 259.3
C1 ball = 209.0
C2 = 0.2038
Proved bounds at finite energy:
 eps 1 meV: clean side 97, free side 14
  -1.469e+06 <= ln N <= -1048
 eps 10 meV: clean side 30, free side 4
  -4.347e+04 <= ln N <= -24.44
Ball estimates: eps meV, hard R nm, sites, ln N hard, ln N soft
 10  5.007  23950  -38547  -33457
 50  2.239  2142  -3448  -2475
 100  1.583  757  -1219  -746
sites in 1 cm3 = 4.555e+22, ln = 52.17
largest pure ball = 32.4 sites, R = 0.554 nm
its hard-wall level = 0.817 eV
its finite-wall level = 0.362 eV
best uniform ball: A fraction 0.96, 37.6 sites
 its level = 0.359 eV
lattice ball = 33 sites, box = 17^3, 8 samples
 continuum, mean medium: 0.359 eV
 lattice, mean medium: 0.341 eV
 lattice, random medium: 0.329 eV (spread 0.006)
 random alloy, no ball: 0.424 eV (spread 0.004)
kT at 300 K = 0.0259 eV
1 MV/cm potential drop in pure ball: 0.111 eV
misfit 0.10, deformation potential 1.0 eV
 rigid-matrix potential shift in ball <= 0.240 eV
masses 1.2,1.2,2.0 m_e: ln N times 1.083
Order: coupling/kT, p_low, p_high, ln P(all A)/site
 -0.1  0.068  0.267  -2.059
 +0.0  0.200  0.200  -1.609
 +0.1  0.140  0.447  -1.207
chain slopes = -0.703, -0.701; ln p = -0.693
ball cost/limit, R=8,16: 0.878, 0.940
ellipsoid cost/limit = 0.936
smallest E0/(f gap/6) = 1.691
OK
```
